Hole bands from A, |B| and |C|: predict what a changed parameter does

The task. Cyclotron resonance of holes in a silicon-like crystal has been fitted with three numbers, A, |B| and |C|. One of them, or one sign or condition behind them, is then changed. Which of L, M, N, γ1, γ2, γ3 move, which way, and how far do the hole masses follow? Cover each answer until you have made your own prediction.

Conventions

Electron energies E are counted upward from the valence-band top. Coefficients of k² are pure numbers in units of ħ²/2m0. In the orbital basis X, Y, Z the matrix has diagonal elements such as k² + L kx² + M(ky² + kz²) and off-diagonal elements such as N kx ky. The free-electron term k² is thus written separately from L and M.

Add spin and keep the fourfold level J = 3/2, dropping its coupling to the split-off level. With the spin-3/2 matrices Jx, Jy, Jz this gives

H = A k² − B Σ ki²(Ji² − 5/4) − (N/3)[kx ky(JxJy + JyJx) + cyclic terms],

A = 1 + (L + 2M)/3,  B = (L − M)/3.

The part beyond A k² has zero trace, and its square is a multiple of the unit matrix. Each band is therefore doubly degenerate:

E = A k² ± √(B²k⁴ + C²S),  S = kx²ky² + ky²kz² + kz²kx²,

C² = D² − 3B²,  D = N/√3.

The Luttinger parameters are

γ1 = −(L + 2M)/3 − 1 = −A
γ2 = −(L − M)/6 = −B/2
γ3 = −N/6, so C² = 12(γ3² − γ2²).

Going back, L = A − 1 + 2B and M = A − 1 − B.

The starting point

The model crystal has the assumed values A = −4.3, |B| = 0.7 and |C| = 5.2. Then |D| = √(C² + 3B²) = 5.34, |N| = 9.25, γ1 = 4.3, |γ2| = 0.350 and |γ3| = 1.54.

Along [001] S = 0, and along [111] S = k⁴/3. The heavy-hole masses in these directions are

m[001] = m0/(|A| − |B|) = 0.278 m0
m[111] = m0/(|A| − 2|γ3|) = 0.822 m0.

Change 1: |C| is multiplied by 1.04, with A and |B| held

Stop and predict: which mass stays put?

Reasoning. L and M depend on A and B, so they stay, and so does m[001]. The larger C² must come from a larger |N|. A small relative step in |C| appears in |γ3| reduced by the factor C²/D² = 0.948, because the part 3B² of D² is fixed. The mass m[111] then rises, since |γ3| is subtracted in its denominator. The relative step is multiplied there by 2|γ3|/(|A| − 2|γ3|) = 2.53. To first order m[111] should grow by 9.61 percent.

Calculation. |γ3| grows by 3.80 percent and m[111] by 10.6 percent. The finite step exceeds the first-order estimate because the denominator shrinks along the way.

Now predict the cyclotron mass for a magnetic field along [001]. Will it grow more or less than m[111]?

Take the semiclassical orbit with kz = 0, and let φ be the angle from [100]. The heavy band obeys |E| = (ħ²k²/2m0) g(φ) with g = |A| − √(B² + C² sin²φ cos²φ). The orbit encloses the area F = ½∫k²dφ, so that

mc = (ħ²/2π) dF/d|E| = (m0/2π) ∫ dφ/g(φ), from 0 to 2π.

The orbit crosses the cube axes, where nothing changes, and does not reach a [111] direction. Its mass should grow less. The integral rises from 0.440 to 0.457 in units of m0, or by 3.83 percent.

Change 2: |B| is multiplied by 1.1, with A and |C| held

Stop and predict: does γ3 move, although C is fixed?

Reasoning. |γ2| follows |B| in proportion. |γ3| must also rise, because D² = C² + 3B², but its relative step is reduced by 3B²/D² = 0.0516. Both heavy masses grow. For m[001] the relative step in |B| is multiplied by |B|/(|A| − |B|), which predicts 1.94 percent. For m[111] the small step in |γ3| is enlarged by the factor found in Change 1, which predicts 1.31 percent.

Calculation. |γ3| grows by 0.540 percent, m[001] by 1.98 percent and m[111] by 1.39 percent. If B is negative, L falls by 0.140 and M rises by 0.0700; their combination L + 2M, and hence γ1, stays fixed.

Change 3: a sign is reversed

Stop and predict: how far do the masses move if N changes sign?

Reasoning. The four-band energies contain B² and N². The masses do not move at all, and the same holds for a reversal of B. Since the semiclassical cyclotron mass is computed from these energies, it cannot choose between four parameter sets:

Signs of B, N | L | M | N | γ2 | γ3
−, − | −6.70 | −4.60 | −9.25 | 0.350 | 1.54
−, + | −6.70 | −4.60 | 9.25 | 0.350 | −1.54
+, − | −3.90 | −6.00 | −9.25 | −0.350 | 1.54
+, + | −3.90 | −6.00 | 9.25 | −0.350 | −1.54

The four-band spectrum thus fixes γ1, |γ2| and |γ3|. Reversing B changes L and M; reversing N leaves them alone.

Change 4: the split-off band is let back in

Give the model the spin-orbit splitting Δ = 0.044 eV, the compiled silicon value at 300 K listed by the Ioffe Institute NSM archive. Let k point along [111] and write q = ħ²k²/2m0 and b = N/3.

Stop and predict: can the sign of N now be seen?

Reasoning. Without spin, the levels are (A + 2b)q once and (A − b)q twice. With the angular momentum counted along k, the states mJ = ±3/2 contain the second kind alone and have no split-off partner. Their energy stays (A − b)q. The states mJ = ±1/2 start from (A + b)q and couple to the split-off level, near −Δ, with strength √2|b|q. That level lies below and pushes them up by 2b²q²/Δ in second order.

For negative N the pushed band is the lower of the two, and the gap between heavy and light holes narrows. For positive N it is the upper one, and the gap widens. The two signs should differ by 4b²q²/Δ = 0.864 meV at q = 1 meV.

Calculation. The coupled pair gives, for mJ = ±1/2,

E = Aq + ½[bq − Δ + √((Δ + bq)² + 8b²q²)].

The four-band gap is 2|b|q = 6.17 meV. With the split-off band it becomes 5.71 meV for negative N and 6.57 meV for positive N, a difference of 0.860 meV.

Along [001] the same steps hold with b replaced by B, so the sign of B shows itself there. One last prediction: if Δ is doubled at fixed q, the leading difference 4b²q²/Δ is halved. As Δ grows without limit it vanishes, and the sign ambiguity of the four-band spectrum returns.